\section{Dipole angular distribution: statement and conventions}

Light travels along $z$ and ejects an electron along the unit vector
\begin{equation}
\mathbf n=(\sin\vartheta\cos\varphi,\ \sin\vartheta\sin\varphi,\ \cos\vartheta).
\end{equation}
The complex unit vector $\mathbf e$ is the polarisation, and $\theta$ is the angle between $\mathbf n$ and $\mathbf e$ when the light is fully linearly polarised. A general beam is described by the matrix $\rho_{ij}=\langle e_i e_j^*\rangle$. Choose $x$ along the direction of larger intensity, so that the real off-diagonal part vanishes:
\begin{equation}
\rho=\frac12\begin{pmatrix}1+P & -iC\\ iC & 1-P\end{pmatrix},
\qquad P=\frac{I_x-I_y}{I_x+I_y}\ge 0 .
\label{eq:rho}
\end{equation}
Here $P$ is the degree of linear polarisation and $C$ the signed degree of circular polarisation. The second Legendre polynomial is $P_2(u)=(3u^2-1)/2$.

The targets are randomly oriented, absorb one photon in the electric dipole approximation, and form an achiral ensemble, meaning one that is unchanged by reflection. The total cross section $\sigma$ is positive. The claims are as follows.

\begin{enumerate}
\item For full linear polarisation,
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{\sigma}{4\pi}\left[1+\beta P_2(\cos\theta)\right],\qquad -1\le\beta\le 2 .
\label{eq:lin}
\end{equation}
\item For any beam described by Eq.~(\ref{eq:rho}),
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{\sigma}{4\pi}\left[1-\frac{\beta}{2}P_2(\cos\vartheta)+\frac{3\beta}{4}P\sin^2\vartheta\cos2\varphi\right].
\label{eq:gen}
\end{equation}
Unpolarised and circular light both have $P=0$, which leaves $-\beta/2$ in place of $\beta$ and the beam in place of the polarisation axis.
\item The term in $\beta$ vanishes at $\cos^2\theta=1/3$ for full linear polarisation. In the plane normal to the beam it vanishes at $\cos2\varphi=-1/(3P)$, provided $P\ge1/3$.
\end{enumerate}

\section{Route A: symmetry of the dipole tensor}

\subsection{The tensor}

In the dipole approximation the amplitude for a final state $f$ is linear in the polarisation, $\mathbf e\cdot\mathbf d_f(\mathbf n)$. Absorb the prefactors of the cross section into $\mathbf d_f$. Summing over unobserved final states and averaging over the targets gives
\begin{equation}
\frac{d\sigma}{d\Omega}=\sum_{ij}\rho_{ij}T_{ij}(\mathbf n),\qquad
T_{ij}=\Big\langle\sum_f d_{f,i}\,d_{f,j}^*\Big\rangle .
\label{eq:T}
\end{equation}
This $T$ is Hermitian, and its diagonal elements are nonnegative in every real basis.

Since the ensemble has no preferred direction, $T$ commutes with every rotation about $\mathbf n$. Put axis 3 along $\mathbf n$. Commutation with a half turn removes the elements 13, 23, 31 and 32. Commutation with a quarter turn gives $T_{11}=T_{22}$ and $T_{12}=-T_{21}$, and Hermiticity then makes $T_{12}$ imaginary. Written for arbitrary axes,
\begin{equation}
T_{ij}=a(\delta_{ij}-n_in_j)+b\,n_in_j+i c\sum_k\epsilon_{ijk}n_k ,
\label{eq:abc}
\end{equation}
with real $a,b,c$ that do not depend on $\mathbf n$, because all directions are equivalent. As diagonal elements, $a\ge0$ and $b\ge0$.

An achiral random ensemble is also unchanged by inversion. Inversion reverses both $\mathbf n$ and $\mathbf d_f$, so $T(-\mathbf n)=T(\mathbf n)$. The last term of Eq.~(\ref{eq:abc}) is odd in $\mathbf n$, hence $c=0$.

\subsection{Linear light and the bounds}

For real $\mathbf e$, Eqs.~(\ref{eq:T}) and (\ref{eq:abc}) give
\begin{equation}
\frac{d\sigma}{d\Omega}=a\sin^2\theta+b\cos^2\theta .
\label{eq:ab}
\end{equation}
Insert $\cos^2\theta=(1+2P_2)/3$ and $\sin^2\theta=2(1-P_2)/3$. The term without $P_2$ fixes the total cross section, since $P_2$ integrates to zero over the sphere:
\begin{equation}
\sigma=\frac{4\pi}{3}(2a+b),\qquad \beta=\frac{2(b-a)}{2a+b}.
\label{eq:beta}
\end{equation}
This is the form of Eq.~(\ref{eq:lin}). The bounds follow from
\begin{equation}
1+\beta=\frac{3b}{2a+b}\ge0,\qquad 2-\beta=\frac{6a}{2a+b}\ge0 .
\end{equation}
The lower bound is reached when $b=0$ and the upper one when $a=0$.

\subsection{Any polarisation}

With $c=0$ and unit trace of $\rho$, Eq.~(\ref{eq:T}) becomes
\begin{equation}
\frac{d\sigma}{d\Omega}=a+(b-a)\sum_{ij}n_i\rho_{ij}n_j .
\end{equation}
The circular part of $\rho$ is antisymmetric and drops out of the double sum, leaving
\begin{equation}
\sum_{ij}n_i\rho_{ij}n_j=\frac12\sin^2\vartheta\,(1+P\cos2\varphi).
\end{equation}
Equation~(\ref{eq:beta}) also gives $a=(\sigma/4\pi)(1-\beta/2)$ and $b-a=(\sigma/4\pi)(3\beta/2)$. Therefore
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{\sigma}{4\pi}\left[1-\frac{\beta}{2}+\frac{3\beta}{4}\sin^2\vartheta\,(1+P\cos2\varphi)\right].
\end{equation}
Because $-\frac12+\frac34\sin^2\vartheta=-\frac12P_2(\cos\vartheta)$, this is Eq.~(\ref{eq:gen}).

\subsection{Magic angles}

Equation~(\ref{eq:lin}) loses its $\beta$ term when $3\cos^2\theta=1$, that is at $\theta=$ 54.7$^\circ$. For $P=0$ the same angle is measured from the beam. At $\vartheta=90^\circ$, Eq.~(\ref{eq:gen}) reads
\begin{equation}
\frac{d\sigma}{d\Omega}=\frac{\sigma}{4\pi}\left[1+\frac{\beta}{4}(1+3P\cos2\varphi)\right],
\label{eq:plane}
\end{equation}
and the $\beta$ term vanishes at $\cos2\varphi=-1/(3P)$. A real angle requires $P\ge1/3$.

\section{Route B: averaging with spherical harmonics}

\subsection{Average over orientations}

Start with one target held in a fixed orientation and with real $\mathbf e$. Its rate, in units of differential cross section, is
\begin{equation}
w(\mathbf e,\mathbf n)=\sum_f|\mathbf e\cdot\mathbf d_f(\mathbf n)|^2 .
\end{equation}
This is quadratic in $\mathbf e$. Split $e_ie_j$ into $\delta_{ij}/3$ and a traceless remainder: the first part is a spherical harmonic of rank 0 in $\mathbf e$, the second a combination of harmonics of rank 2. Expand the dependence on $\mathbf n$ in harmonics of every rank $L$:
\begin{equation}
w(\mathbf e,\mathbf n)=\sum_{K=0,2}\sum_{M}\sum_{LN}w_{KM,LN}\,Y_{KM}(\mathbf e)\,Y_{LN}^*(\mathbf n).
\end{equation}

Turning the target while the laboratory stands still amounts to evaluating $w$ at $(R\mathbf e,R\mathbf n)$, with the rotation $R$ distributed uniformly. Under $R$ the harmonics of rank $K$ mix through a unitary irreducible matrix, $Y_{KM}(R\mathbf e)=\sum_\mu U^K_{M\mu}(R)Y_{K\mu}(\mathbf e)$. The orthogonality theorem for such matrices states
\begin{equation}
\left\langle U^K_{M\mu}U^{L*}_{N\nu}\right\rangle_R=\frac{\delta_{KL}\delta_{MN}\delta_{\mu\nu}}{2K+1}.
\end{equation}
Together with the addition theorem for spherical harmonics it gives
\begin{equation}
\left\langle Y_{KM}(R\mathbf e)Y^*_{LN}(R\mathbf n)\right\rangle_R
=\delta_{KL}\delta_{MN}\frac{P_K(\mathbf e\cdot\mathbf n)}{4\pi}.
\label{eq:avg}
\end{equation}
The polarisation supplies ranks 0 and 2, so the averaged cross section contains the same two ranks:
\begin{equation}
W(\theta)=c_0+c_2P_2(\cos\theta),\qquad c_K=\frac1{4\pi}\sum_M w_{KM,KM}.
\end{equation}
Integration over all $\mathbf n$ gives $\sigma=4\pi c_0$. Setting $\beta=c_2/c_0$ reproduces Eq.~(\ref{eq:lin}).

\subsection{Bounds from two directions}

An average of nonnegative rates is nonnegative at every angle. At $\theta=0$, where $P_2=1$, this requires $1+\beta\ge0$. At $\theta=90^\circ$, where $P_2=-1/2$, it requires $1-\beta/2\ge0$. Together these are $-1\le\beta\le2$.

\subsection{Mixing beams}

Let $\Pi_x$ and $\Pi_y$ be the polarisation matrices of light linearly polarised along $x$ and $y$, and $\Pi_\pm$ those of light with $\mathbf e=(\hat{\mathbf x}\pm i\hat{\mathbf y})/\sqrt2$. Equation~(\ref{eq:rho}) is the combination
\begin{equation}
\rho=\frac{1+P}{2}\Pi_x+\frac{1-P}{2}\Pi_y+\frac C2(\Pi_+-\Pi_-),
\label{eq:mix}
\end{equation}
and the cross section, being linear in $\rho$, combines in the same way. Reflection in the plane that contains the beam and $\mathbf n$ exchanges the two circular states and leaves $\mathbf n$ in place. An achiral ensemble therefore responds equally to $\Pi_+$ and $\Pi_-$, and the term in $C$ cancels.

What remains is Eq.~(\ref{eq:lin}) used twice, with $\cos\theta=\sin\vartheta\cos\varphi$ for $\Pi_x$ and $\cos\theta=\sin\vartheta\sin\varphi$ for $\Pi_y$. The factor multiplying $\beta$ is
\begin{equation}
\frac{1+P}{2}P_2(\sin\vartheta\cos\varphi)+\frac{1-P}{2}P_2(\sin\vartheta\sin\varphi)
=-\frac12+\frac34\sin^2\vartheta\,(1+P\cos2\varphi),
\end{equation}
which is the factor in Eq.~(\ref{eq:gen}).

For full linear polarisation the magic angle is the zero of $P_2(\cos\theta)$, at $\cos^2\theta=1/3$. In the plane normal to the beam the factor just found becomes $(1+3P\cos2\varphi)/4$, whose zero is $\cos2\varphi=-1/(3P)$ for $P\ge1/3$.

\section{What each route assumes}

\textbf{Both routes} take an amplitude linear in $\mathbf e$ and independent of the photon momentum, a target without preferred direction, and a sum over everything except the electron's direction.

\textbf{Route A} uses the rotational symmetry of the averaged tensor and performs no orientation average. Its bounds come from nonnegative diagonal elements. Achirality enters through $c=0$. If that premise is dropped, Eq.~(\ref{eq:T}) gains the term $cC\cos\vartheta$, so the statement for circular light needs the premise, while Eq.~(\ref{eq:lin}) does not.

\textbf{Route B} assumes a uniform distribution over rotations and a rate that can be expanded in harmonics of $\mathbf n$. An unpolarised atom is included, since rotating its mixed initial state leaves that state unchanged. The bounds come from a nonnegative rate at two angles. Achirality enters through the reflection that exchanges the circular states.

\section{Mg 2p at a synchrotron}

Consider Mg 2p emitters in a model oxide barrier of a memory cell. Each emitter is assumed to have a full 2p subshell in a central potential. Its electrons are assumed to leave without scattering or refraction, and both spin--orbit components are counted together with the same radial functions.

\subsection{The asymmetry parameter}

The three orbitals are $g(r)\hat r_j$. The dipole operator turns their angular part into
\begin{equation}
(\mathbf e\cdot\hat{\mathbf r})\hat r_j=\frac{e_j}{3}+\left[(\mathbf e\cdot\hat{\mathbf r})\hat r_j-\frac{e_j}{3}\right],
\end{equation}
an $s$ wave plus a $d$ wave. A central potential keeps the two apart, so the amplitude along $\mathbf n$ is
\begin{equation}
f_j=S\,e_j+D\left[3n_j(\mathbf n\cdot\mathbf e)-e_j\right],
\end{equation}
where the complex numbers $S$ and $D$ contain the radial integrals and phases. The component of $\mathbf f$ along $\mathbf n$ is $(S+2D)\cos\theta$, and the transverse one is $(S-D)\sin\theta$. Up to a common factor, Eq.~(\ref{eq:ab}) holds with $a=|S-D|^2$ and $b=|S+2D|^2$. Writing $S=sDe^{i\delta}$, Eq.~(\ref{eq:beta}) gives
\begin{equation}
\beta=\frac{2+4s\cos\delta}{s^2+2}.
\end{equation}
The choice $S=D$ yields $\beta=2$ and $S=-2D$ yields $\beta=-1$, so neither bound can be tightened. For an assumed ratio $s=$ 0.5 and an assumed phase $\delta=$ 1 rad, the model has $\beta=$ 1.37.

\subsection{Placing the analyser}

The beam has $P=$ 0.9. In the plane normal to it, the magic angle from the major polarisation axis is
\begin{equation}
\varphi_P=\frac12\arccos\left(-\frac1{3P}\right),
\end{equation}
which equals 55.9$^\circ$, or 1.1$^\circ$ more than for $P=1$.

An analyser left at the angle for $P=1$, where $\cos2\varphi=-1/3$, records by Eq.~(\ref{eq:plane})
\begin{equation}
\frac{4\pi}{\sigma}\frac{d\sigma}{d\Omega}=1+\frac{\beta}{4}(1-P).
\end{equation}
For the model emitter the excess over the isotropic value is 3.4\%. Since $|\beta|\le2$, the deviation at this $P$ cannot exceed 5.0\% for any target that meets the premises.

Equation~(\ref{eq:gen}) also offers a direction that needs no knowledge of $P$. At $\varphi=45^\circ$ the term in $P$ vanishes, and at $\vartheta=$ 54.7$^\circ$ from the beam the other $\beta$ term vanishes too. An analyser placed there measures $\sigma/4\pi$ for every $P$ and every $\beta$.